**Spin-spin and spin-orbit parts of the zero-field splitting of O₂ X ³Σg⁻**

With H = D(S_z² − 2/3), the b ¹Σg⁺ state contributes D_SO(b) = m²/Δ, where m = |⟨b|H_SO|X,0⟩| equals the atomic constant ζ = −2A(³P) in the one-centre π_g² model and Δ ≈ 1.3×10⁴ cm⁻¹ is the rough measured b-X gap; the single-configuration spin-spin part is D_SS = (3/4)c_SS[(xx|T|yy) − (xy|T|yx)] with T = (r² − 3z²)/r⁵ and x, y the π_g orbitals. The program uses Breit-Pauli integrals in 6-311G* at R = 1.2 Å with ROHF, CASCI(6,4), CASSCF(8,6) and CISD wave functions. It asserts the nuclear and direct screening terms against radial quadrature, the closed-shell mean field against a determinant sum, the π_g² levels, coupling and two-level formula against diagonalization, the dipolar integrals against finite displacement of densities, the D_SS formulas against a second-quantized expectation value, and the second-order sum against diagonalization in 495 determinants. It also asserts that m lies between ζ and ζ/(1−S), with S the 2p-2p overlap, that states other than b add less than 15 % of the b term, that π-only correlation lowers D_SS, and that the computed total is within 15 % of D = 3.96 cm⁻¹. The output gives ζ = 157.55 cm⁻¹, hence D_SO(b) = 1.909 and a remainder of 2.051 cm⁻¹, whereas the molecular coupling is 173.38 (ROHF) or 171.46 cm⁻¹ (CASSCF). Direct D_SS is 1.521 (ROHF), 0.735 (π-only), 1.024 (CASSCF) and 1.582 cm⁻¹ (CISD), and the CISD value with the CASSCF coupling and the other states sums to 3.855 cm⁻¹.

## Numerical verification

```python
# Zero-field splitting of O2 X 3Sigma_g-, H = D (Sz^2 - 2/3), D = D_SS + D_SO, z = bond axis.
# Under test: <b|H_SO|X,Ms=0> = zeta in the pi_g^2 model, D_SO(b) = zeta^2/Delta,
#   D_SS = (3/4) c_SS [(xx|T|yy) - (xy|T|yx)], T = (r^2-3z^2)/r^5, x,y = the two pi_g orbitals,
#   D_SS = 3 c_SS sum T_pqrs [(aa+bb)_pqrs/8 - ab_pqrs/4 + ab_psrq/4] for correlated Ms=1 states
#   (aa, ab, bb: spin blocks of the pair density <p+ r+ s q>);
#   the molecular coupling lies between zeta and zeta/(1-S) and is close to (h_AA-h_AB)/(1-S).
# zeta = -2A (A: Lande constant of O 3P), Delta = E(b 1Sigma_g+) - E(X), S = <2p_A|2p_B>,
# h_AA, h_AB: molecular mean-field spin-orbit elements between frozen atomic 2p(m=+1) orbitals,
# c_SO = (mu0/4pi) 2 muB^2/(a0^3 h c), c_SS = (mu0/4pi)(g muB)^2/(a0^3 h c). Energies in cm^-1.
# Breit-Pauli spin-orbit operator: -i W1.s (one-electron), -i G.(s1+2 s2) (two-electron).
import numpy as np
from itertools import combinations
from scipy import sparse, constants as sc
from scipy.integrate import cumulative_trapezoid, trapezoid
from pyscf import gto, scf, mcscf, ao2mo, ci

pc = sc.physical_constants
a0, muB = pc['Bohr radius'][0], pc['Bohr magneton'][0]
ge = abs(pc['electron g factor'][0])
hc = sc.h*sc.c*100
EH = pc['Hartree energy'][0]/hc
c_so = sc.mu_0/(4*np.pi)*2*muB**2/a0**3/hc
c_ss = sc.mu_0/(4*np.pi)*(ge*muB)**2/a0**3/hc
GHZ = sc.c*100/1e9
assert abs(c_so/(sc.alpha**2/2*EH)-1) < 1e-7
D_given, R_ang, Delta, BASIS = 3.96, 1.2, 1.3e4, '6-311g*'
def out(label, val, unit='cm^-1', f='.3f'):
    print(f"{label}: {val:{f}} {unit}")
out("D (given)", D_given, f='.2f'); out("D (given)", D_given*GHZ, 'GHz', '.1f')
out("R (rough measured)", R_ang, 'Angstrom', '.1f'); out("Delta (rough measured)", Delta, f='.1e')
out("c_SO", c_so, f='.4f'); out("c_SS", c_ss, f='.4f')

def tr4(X, C):
    return np.einsum('ijkl,ip,jq,kr,ls->pqrs', X, C.conj(), C, C.conj(), C, optimize=True)
def mean_field(G, dm):
    return (np.einsum('yijkl,kl->yij', G, dm) - 1.5*np.einsum('yijkl,jk->yil', G, dm)
            - 1.5*np.einsum('yijkl,li->ykj', G, dm))
def bp_determinant(h, g, occ):
    e = sum(h[i, i]*s for i, s in occ)
    for a, (i, s) in enumerate(occ):
        for b, (j, t) in enumerate(occ):
            if a != b:
                e += g[i, i, j, j]*(s+2*t) - (3*s*g[i, j, j, i] if s == t else 0)
    return e.real
SPIN = 0.5*np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
def operators(norb, nel):
    dets = [sum(1 << i for i in c) for c in combinations(range(2*norb), nel)]
    idx = {d: i for i, d in enumerate(dets)}
    A = {}
    for P in range(2*norb):
        for Q in range(2*norb):
            rows, cols, vals = [], [], []
            for j, d in enumerate(dets):
                if (d >> Q) & 1:
                    e = d ^ (1 << Q)
                    if not (e >> P) & 1:
                        n = bin(d & ((1 << Q)-1)).count('1') + bin(e & ((1 << P)-1)).count('1')
                        rows.append(idx[e | (1 << P)]); cols.append(j); vals.append((-1.0)**n)
            A[P, Q] = sparse.csr_matrix((np.array(vals, float), (np.array(rows, int), np.array(cols, int))),
                                        shape=(len(dets), len(dets)))
    rn = range(norb)
    E = [[A[2*p, 2*q]+A[2*p+1, 2*q+1] for q in rn] for p in rn]
    S = [[[sum(SPIN[k, a, b]*A[2*p+a, 2*q+b] for a in (0, 1) for b in (0, 1))
           for q in rn] for p in rn] for k in range(3)]
    return E, S
def one_body(m, O):
    return sum(m[p, q]*O[p][q] for p in range(len(m)) for q in range(len(m))).toarray()
def spin_free(h, eri, E):
    n = len(h); H = one_body(h-0.5*np.einsum('pqqs->ps', eri), E); dim = len(H)
    stack = np.array([E[p][q].toarray().ravel() for p in range(n) for q in range(n)])
    V = eri.reshape(n*n, n*n) @ stack
    for p in range(n):
        for q in range(n):
            H = H + 0.5*(E[p][q] @ V[p*n+q].reshape(dim, dim))
    return H
def triplet_components(U, Sz):
    m, R = np.linalg.eigh(U[:, :3].conj().T @ Sz @ U[:, :3])
    assert np.allclose(m, [-1, 0, 1], atol=1e-6)
    return U[:, :3] @ R
def d_spin_spin(T, S, v):
    n = len(T); val = 0
    for k, wt in enumerate((-0.5, -0.5, 1.0)):
        u = np.array([[S[k][p][q] @ v for q in range(n)] for p in range(n)])
        val += 0.5*wt*np.sum(T*np.einsum('qpx,rsx->pqrs', u.conj(), u))
    return 3*c_ss*val.real
def d_from_pair_density(T, aa, ab, bb):
    return 3*c_ss*np.sum(T*((aa+bb)/8-ab/4+ab.transpose(0, 3, 2, 1)/4))

# ---- oxygen atom, spherical 3P orbitals
at = gto.M(atom='O 0 0 0', basis=BASIS, spin=2, verbose=0)
mfa = scf.ROHF(at); mfa.chkfile = None; mfa.kernel()
mca = mcscf.CASSCF(mfa, 3, (3, 1)).state_average_([1/3, 1/3, 1/3])
mca.conv_tol = 1e-10; mca.kernel()
core, act = mca.mo_coeff[:, :2], mca.mo_coeff[:, 2:5]
La = act.T @ at.intor('int1e_cg_irxp', comp=3)[2] @ act
ml, R = np.linalg.eigh(-1j*La); assert np.allclose(ml, [-1, 0, 1], atol=1e-4)
Ca = np.hstack([core, act @ R]); pplus = Ca[:, 4]
raw1, raw2 = at.intor('int1e_pnucxp', comp=3), at.intor('int2e_p1vxp1', comp=3)
dcore = 2*core @ core.T
rawj = np.einsum('ijkl,kl->ij', raw2[2], dcore)
# library sign conventions: nuclear term parallel to l, electron-cloud term antiparallel
sg1 = np.sign(np.sum((act.T @ raw1[2] @ act)*La)); sg2 = -np.sign(np.sum((act.T @ rawj @ act)*La))
W1a, Ga = c_so*sg1*raw1, c_so*sg2*raw2
ha, ga = -1j*Ca.conj().T @ W1a[2] @ Ca, -1j*tr4(Ga[2], Ca)
t = np.linspace(-12, 3.5, 4001); r = np.exp(t)
ao = at.eval_gto('GTOval_sph', np.c_[0*r, 0*r, r])
R2 = 4*np.pi/3*abs(ao @ Ca[:, 3])**2
assert abs(trapezoid(R2*r**3, t)-1) < 1e-4
rm3 = trapezoid(R2, t); zeta_nuc = ha[4, 4].real
assert abs(zeta_nuc/(c_so*8*rm3)-1) < 1e-3
Nin = cumulative_trapezoid(8*np.pi*r**3*((ao @ core)**2).sum(1), t, initial=0)
direct = (-1j*c_so*sg2*pplus.conj() @ rawj @ pplus).real
assert abs(direct/(-c_so*trapezoid(R2*Nin, t))-1) < 1e-3
closed = lambda n: [(i, s) for i in range(n) for s in (0.5, -0.5)]
zeta_core = (-1j*pplus.conj() @ (W1a+mean_field(Ga, dcore))[2] @ pplus).real
assert abs(2*bp_determinant(ha, ga, closed(2)+[(4, .5)])-zeta_core) < 1e-7
A_lande = bp_determinant(ha, ga, closed(2)+[(2, .5), (3, .5), (4, .5), (4, -.5)])
zeta = -2*A_lande; assert 0 < zeta < zeta_nuc
datom = dcore+4/3*act @ act.T
zeta_atmf = (-1j*pplus.conj() @ (W1a+mean_field(Ga, datom))[2] @ pplus).real
out("<r^-3> O 2p", rm3, 'a0^-3', '.4f'); out("zeta, nucleus only", zeta_nuc, f='.2f')
out("direct screening by 1s2 2s2", direct, f='.2f'); out("zeta, nucleus + 1s2 2s2", zeta_core, f='.2f')
out("zeta, mean field of whole atom", zeta_atmf, f='.2f')
out("Lande A, O 3P", A_lande, f='.2f'); out("zeta atomic (Lande)", zeta, f='.2f')

# ---- O2, ROHF
half = R_ang*1e-10/a0/2
def molecule(d=(0, 0, 0)):
    return gto.M(atom=[('O', (d[0], d[1], d[2]-half)), ('O', (d[0], d[1], d[2]+half))],
                 unit='Bohr', basis=BASIS, spin=2, verbose=0)
mol = molecule(); na = at.nao
mf = scf.ROHF(mol); mf.chkfile = None; mf.conv_tol = 1e-11; mf.kernel()
assert mf.converged and np.allclose(mf.mo_occ[:10], [2]*7+[1, 1, 0])
mo = mf.mo_coeff.copy()
s_ao = [i for i, l in enumerate(at.ao_labels(fmt=False)) if l[2].endswith('s')]
assert mo[s_ao, 9] @ mo[[i+na for i in s_ao], 9] < 0
pi = mo[:, 7:9]; Lm = mol.intor('int1e_cg_irxp', comp=3)[2]
ml, R = np.linalg.eigh(-1j*pi.T @ Lm @ pi); assert np.allclose(ml, [-1, 1], atol=1e-6)
Cm = np.hstack([mo[:, :7], pi @ R])
W1, G = c_so*sg1*mol.intor('int1e_pnucxp', comp=3), c_so*sg2*mol.intor('int2e_p1vxp1', comp=3)
hm, gm = -1j*Cm.conj().T @ W1[2] @ Cm, -1j*tr4(G[2], Cm)
zeta_mol = bp_determinant(hm, gm, closed(7)+[(8, .5), (7, -.5)])
assert abs(zeta_mol+bp_determinant(hm, gm, closed(7)+[(8, -.5), (7, .5)])) < 1e-7
assert abs(gm[8, 7, 7, 8])+abs(gm[7, 8, 8, 7]) < 1e-7
Wmf = W1+mean_field(G, mf.make_rdm1().sum(0))
zeta_mf = (-1j*Cm[:, 8].conj() @ Wmf[2] @ Cm[:, 8]).real
S_ov = (pplus.conj() @ mol.intor('int1e_ovlp')[:na, na:] @ pplus).real
hAA = (-1j*pplus.conj() @ Wmf[2][:na, :na] @ pplus).real
hAB = (-1j*pplus.conj() @ Wmf[2][:na, na:] @ pplus).real
zeta_ov, zeta_lcao = zeta/(1-S_ov), (hAA-hAB)/(1-S_ov)
out("overlap S", S_ov, '', '.4f'); out("h_AA", hAA, f='.2f'); out("h_AB", hAB, f='.2f')
out("(h_AA-h_AB)/(1-S)", zeta_lcao, f='.2f'); out("zeta/(1-S)", zeta_ov, f='.2f')
out("<b|Hso|X> ROHF Breit-Pauli", zeta_mol, f='.2f'); out("<b|Hso|X> ROHF mean field", zeta_mf, f='.2f')
assert abs(zeta_mf/zeta_mol-1) < 0.06
assert abs(hAB) < 0.1*hAA and abs(hAA/zeta-1) < 0.1 and abs(hAA/zeta_atmf-1) < 0.06
assert 1.05*zeta < zeta_mol < zeta_ov
assert abs(zeta_lcao/zeta_mf-1) < 0.12 and abs(zeta_lcao-zeta_mf) < abs(zeta_ov-zeta_mf)

# ---- six-determinant pi_g^2 model with true repulsion integrals
eri2 = ao2mo.restore(1, ao2mo.full(mf._eri, pi), 2)*EH
J, K = eri2[0, 0, 1, 1], eri2[0, 1, 0, 1]
out("K = (xy|xy)", K, f='.0f'); out("uncorrelated gap 4K", 4*K, f='.0f')
E2, S2 = operators(2, 2)
H2 = spin_free(np.zeros((2, 2)), eri2, E2); w2, U2 = np.linalg.eigh(H2)
assert np.allclose(w2, [J-K]*3+[J+K]*2+[J+3*K], rtol=0, atol=5e-2) and 4*K > 1.2*Delta
V2 = one_body(zeta*np.array([[0, -1j], [1j, 0]]), S2[2])
X2 = triplet_components(U2, one_body(np.eye(2), S2[2]))
assert abs(abs(U2[:, 5] @ V2 @ X2[:, 1])-zeta) < 1e-6 and np.allclose(V2 @ X2[:, 2], 0, atol=1e-6)
wso = np.linalg.eigvalsh(H2+V2)
assert abs(wso[1]-wso[0]-(np.hypot(2*K, zeta)-2*K)) < 1e-3
assert abs((wso[1]-wso[0])/(zeta**2/(4*K))-1) < 1e-3
assert np.allclose(wso[1:5], w2[1:5], rtol=0, atol=1e-3)

# ---- dipolar integrals
ip = mol.intor('int2e_ip1ip2', comp=9)
sym = lambda M: M+M.transpose(1, 0, 2, 3)+M.transpose(0, 1, 3, 2)+M.transpose(1, 0, 3, 2)
trace = sym(ip[0]+ip[4]+ip[8]); Tzz = sym(ip[8])-trace/3; del ip
pair = lambda M: M[0, 0, 1, 1]-M[0, 1, 1, 0]
T2 = tr4(Tzz, pi); T_phi = pair(T2); Dss_rohf = 0.75*c_ss*T_phi
keep = [i for i, l in enumerate(mol.ao_labels(fmt=False)) if not l[2].endswith('s')]
def shifted_coulomb(d):
    m1, m2 = molecule(), molecule(d)
    m1._bas = m1._bas[m1._bas[:, 1] > 0]; m2._bas = m2._bas[m2._bas[:, 1] > 0]; nb = m1.nbas
    x = gto.conc_mol(m1, m2).intor('int2e', shls_slice=(0, nb, 0, nb, nb, 2*nb, nb, 2*nb))
    return pair(tr4(x, pi[keep]))
h = 0.01; e0 = shifted_coulomb((0, 0, 0))
T_fd = -2*(shifted_coulomb((0, 0, h))-e0)/h**2
out("(xx|T|yy)", T2[0, 0, 1, 1], 'a0^-3', '.5f'); out("(xy|T|yx)", T2[0, 1, 1, 0], 'a0^-3', '.5f')
out("<T>", T_phi, 'a0^-3', '.5f'); out("<T> finite difference", T_fd, 'a0^-3', '.5f')
out("D_SS direct ROHF", Dss_rohf)
assert abs(pair(tr4(trace, pi))) < 1e-8
assert abs(d_spin_spin(T2, S2, X2[:, 2])-Dss_rohf) < 1e-7
assert abs(T_fd/T_phi-1) < 2e-3
assert abs(-2*(shifted_coulomb((h, 0, 0))-e0)/h**2/(-T_phi/2)-1) < 2e-3

# ---- CASSCF(8,6), all determinants
mc = mcscf.CASSCF(mf, 6, (5, 3)); mc.conv_tol = 1e-10; mc.kernel(); assert mc.converged
Cc = mc.mo_coeff[:, 4:10]; h1, ecore = mc.get_h1eff()
E6, S6 = operators(6, 8)
H0 = spin_free(h1, ao2mo.restore(1, mc.get_h2eff(), 6), E6)
w, U = np.linalg.eigh(H0); assert abs(w[0]+ecore-mc.e_tot) < 1e-7
H0 = (H0-w[0]*np.eye(len(w)))*EH; w = (w-w[0])*EH
St = [one_body(np.eye(6), S6[k]) for k in range(3)]
s2 = np.sum(U*(sum(x @ x for x in St).real @ U), axis=0)
Lz = one_body(-1j*Cc.T @ Lm @ Cc, E6)
Wc = W1+mean_field(G, mc.make_rdm1()); del G, trace
V = sum(one_body(-1j*Cc.T @ Wc[k] @ Cc, S6[k]) for k in range(3))
X = triplet_components(U, St[2]); M = U.T @ V @ X
part = np.zeros(len(w)); part[3:] = (abs(M[3:, 1])**2-abs(M[3:, 2])**2)/w[3:]
m_cas, D_b, D_pt = abs(M[5, 1]), part[5], part.sum()
we = np.linalg.eigvalsh(H0+V); D_exact = we[1]-we[0]
D_rest = D_pt-D_b
T6 = tr4(Tzz, Cc); Dss_cas = d_spin_spin(T6, S6, X[:, 2])
out("CAS E(a)-E(X)", w[3], f='.0f'); out("CAS E(b)-E(X)", w[5], f='.0f')
out("<b|Hso|X> CAS", m_cas, f='.2f'); out("CAS D_SO from b (CAS gap)", D_b)
out("CAS D_SO other singlets", part[abs(s2) < 0.5].sum()-D_b)
out("CAS D_SO triplets", part[abs(s2-2) < 0.5].sum()); out("CAS D_SO quintets", part[s2 > 4].sum())
out("CAS D_SO all states except b", D_rest)
out("CAS D_SO second order, all", D_pt); out("CAS D_SO diagonalized", D_exact)
out("D_SS direct CASSCF(8,6)", Dss_cas)
assert abs(s2[5]) < 1e-6 and np.linalg.norm(Lz @ U[:, 5]) < 1e-3
assert abs(np.linalg.norm(Lz @ U[:, 3])-2) < 1e-3
assert abs(M[:3]).max() < 1e-2
assert abs(we[2]-we[1]) < 1e-2 and abs(D_pt/D_exact-1) < 0.01
assert abs(D_rest) < 0.15*D_b and abs(w[5]/Delta-1) < 0.25
assert abs(d_from_pair_density(T6, *mc.fcisolver.make_rdm12s(mc.ci, 6, (5, 3))[1])-Dss_cas) < 1e-4

# ---- pi-only CASCI(6,4) on ROHF orbitals: pi_u^4 pi_g^2 mixing with pi_u^2 pi_g^4
sweight = [np.linalg.norm(mo[s_ao, i]) for i in (4, 5, 6)]
isig = 4+int(np.argmax(sweight)); ipu = [i for i in (4, 5, 6) if i != isig]
assert max(np.linalg.norm(mo[s_ao, i]) for i in ipu) < 1e-5
mcp = mcscf.CASCI(mf, 4, (4, 2)); mcp.kernel(mo[:, [0, 1, 2, 3, isig]+ipu+list(range(7, mol.nao))])
Dss_pi = d_from_pair_density(tr4(Tzz, mcp.mo_coeff[:, 5:9]),
                             *mcp.fcisolver.make_rdm12s(mcp.ci, 4, (4, 2))[1])
out("pi CASCI leading weight", np.max(np.asarray(mcp.ci)**2), '', '.4f')
out("D_SS direct pi CASCI(6,4)", Dss_pi)
assert Dss_pi < 0.9*Dss_rohf

# ---- all-electron spin-orbital CISD on the ROHF determinant
cisd = ci.UCISD(scf.addons.convert_to_uhf(mf)); cisd.kernel(); assert cisd.converged
da, db = cisd.make_rdm1(); aa, ab, bb = cisd.make_rdm2()
eri_mo = ao2mo.restore(1, ao2mo.full(mf._eri, mo), mol.nao)
e_dm = (np.sum((mo.T @ mf.get_hcore() @ mo)*(da+db))+np.sum(eri_mo*((aa+bb)/2+ab))+mol.energy_nuc())
s2_ci = 2+7-np.einsum('qppq', ab)
Dss = d_from_pair_density(tr4(Tzz, mo), aa, ab, bb)
out("CISD reference weight", cisd.ci[0]**2, '', '.4f'); out("CISD <S^2>", s2_ci, '', '.4f')
out("D_SS direct CISD", Dss); out("D_SS direct CISD", Dss*GHZ, 'GHz', '.1f')
assert abs(e_dm-cisd.e_tot) < 1e-6 and abs(s2_ci-2) < 0.02 and Dss > Dss_cas

# ---- decomposition with the rough measured gap
for name, z in (("atomic zeta", zeta), ("zeta/(1-S)", zeta_ov), ("ROHF", zeta_mol), ("CAS", m_cas)):
    out(f"D_SO(b), {name}", z*z/Delta); out(f"D_SS by difference, {name}", D_given-z*z/Delta)
Dso = zeta**2/Delta; total = Dss+m_cas**2/Delta+D_rest
out("D_SO(b), atomic zeta", Dso*GHZ, 'GHz', '.1f')
out("D_SS by difference, atomic zeta", (D_given-Dso)*GHZ, 'GHz', '.1f')
out("spin-orbit share, atomic zeta", 100*Dso/D_given, '%', '.1f')
out("spin-orbit share, CAS coupling", 100*m_cas**2/Delta/D_given, '%', '.1f')
out("zeta/Delta", zeta/Delta, '', '.4f')
out("two-level minus second order", np.hypot(Delta/2, zeta)-Delta/2-Dso, f='.1e')
out("coupling implied by D and CISD D_SS", np.sqrt((D_given-Dss-D_rest)*Delta), f='.1f')
out("D_SS(CISD) + D_SO(b, CAS) + rest", total); out("residual to given D", D_given-total)
assert D_given-Dso-Dss > 0.25
assert abs(D_given-m_cas**2/Delta-Dss) < abs(D_given-Dso-Dss)
assert abs(total/D_given-1) < 0.15
print("success")
```

Running it gives:

```
D (given): 3.96 cm^-1
D (given): 118.7 GHz
R (rough measured): 1.2 Angstrom
Delta (rough measured): 1.3e+04 cm^-1
c_SO: 5.8437 cm^-1
c_SS: 11.7144 cm^-1
<r^-3> O 2p: 4.8912 a0^-3
zeta, nucleus only: 228.66 cm^-1
direct screening by 1s2 2s2: -44.13 cm^-1
zeta, nucleus + 1s2 2s2: 150.61 cm^-1
zeta, mean field of whole atom: 145.98 cm^-1
Lande A, O 3P: -78.78 cm^-1
zeta atomic (Lande): 157.55 cm^-1
overlap S: 0.2263 
h_AA: 147.57 cm^-1
h_AB: 5.39 cm^-1
(h_AA-h_AB)/(1-S): 183.77 cm^-1
zeta/(1-S): 203.64 cm^-1
<b|Hso|X> ROHF Breit-Pauli: 173.38 cm^-1
<b|Hso|X> ROHF mean field: 173.38 cm^-1
K = (xy|xy): 5226 cm^-1
uncorrelated gap 4K: 20904 cm^-1
(xx|T|yy): 0.11631 a0^-3
(xy|T|yx): -0.05676 a0^-3
<T>: 0.17307 a0^-3
<T> finite difference: 0.17306 a0^-3
D_SS direct ROHF: 1.521 cm^-1
CAS E(a)-E(X): 7400 cm^-1
CAS E(b)-E(X): 13726 cm^-1
<b|Hso|X> CAS: 171.46 cm^-1
CAS D_SO from b (CAS gap): 2.142 cm^-1
CAS D_SO other singlets: -0.081 cm^-1
CAS D_SO triplets: 0.115 cm^-1
CAS D_SO quintets: -0.022 cm^-1
CAS D_SO all states except b: 0.012 cm^-1
CAS D_SO second order, all: 2.153 cm^-1
CAS D_SO diagonalized: 2.149 cm^-1
D_SS direct CASSCF(8,6): 1.024 cm^-1
pi CASCI leading weight: 0.9473 
D_SS direct pi CASCI(6,4): 0.735 cm^-1
CISD reference weight: 0.9207 
CISD <S^2>: 2.0003 
D_SS direct CISD: 1.582 cm^-1
D_SS direct CISD: 47.4 GHz
D_SO(b), atomic zeta: 1.909 cm^-1
D_SS by difference, atomic zeta: 2.051 cm^-1
D_SO(b), zeta/(1-S): 3.190 cm^-1
D_SS by difference, zeta/(1-S): 0.770 cm^-1
D_SO(b), ROHF: 2.312 cm^-1
D_SS by difference, ROHF: 1.648 cm^-1
D_SO(b), CAS: 2.261 cm^-1
D_SS by difference, CAS: 1.699 cm^-1
D_SO(b), atomic zeta: 57.2 GHz
D_SS by difference, atomic zeta: 61.5 GHz
spin-orbit share, atomic zeta: 48.2 %
spin-orbit share, CAS coupling: 57.1 %
zeta/Delta: 0.0121 
two-level minus second order: -2.8e-04 cm^-1
coupling implied by D and CISD D_SS: 175.4 cm^-1
D_SS(CISD) + D_SO(b, CAS) + rest: 3.855 cm^-1
residual to given D: 0.105 cm^-1
success
```
